\section*{Multiphonon Capture at Zero Temperature by a Displaced Oscillator}

\section{Two Gaussians and one phonon}

A photoexcited electron sits at the band edge of an oxide film, near an empty deep trap. When the trap captures it, the surrounding atoms acquire a new equilibrium position. We consider capture without emission of light, in which the released energy goes into vibrations. Take one vibrational mode of angular frequency $\omega$, unchanged by capture, and let its mass-weighted equilibrium shift by $\Delta Q$. With $q=Q\sqrt{\omega/\hbar}$, the initial minimum is at $q=0$ and the final one at
\begin{equation}
d=\Delta Q\sqrt{\omega/\hbar}\equiv\sqrt{2S},\qquad S=\frac{\omega\,\Delta Q^2}{2\hbar}.
\end{equation}
$S$ is the Huang--Rhys factor. At zero temperature the mode starts in its ground state $\phi_0(q)=\pi^{-1/4}e^{-q^2/2}$. Its overlap with the displaced ground state follows by completing the square, $q^2+(q-d)^2=2(q-d/2)^2+d^2/2$:
\begin{equation}
c_0=\int\frac{dq}{\sqrt\pi}\,e^{-(q-d/2)^2-d^2/4}=e^{-d^2/4}=e^{-S/2}.
\end{equation}
The displaced one-phonon state is $\sqrt2\,(q-d)\,\phi_0(q-d)$. The product of the Gaussians is centred at $q=d/2$, so $q-d$ averages to $-d/2$, and
\begin{equation}
c_1=\sqrt2\left(-\frac d2\right)e^{-S/2}=-\sqrt S\,e^{-S/2}.
\end{equation}
The squared overlaps are $e^{-S}$ and $Se^{-S}$. As $S\to0$ the second vanishes: if the electronic coupling does not depend on $q$, an undisplaced mode of fixed frequency cannot take up the energy.

\section{Any number of phonons}

Let $E$ be the energy of the initial minimum above the final one. With $P=-i\,d/dq$ and $a=(q+iP)/\sqrt2$, the two vibrational Hamiltonians are
\begin{align}
H_i&=\hbar\omega\left(a^\dagger a+\tfrac12\right)+E,\\
H_f&=\hbar\omega\left(b^\dagger b+\tfrac12\right),\qquad b=\frac{q-d+iP}{\sqrt2}=a-\sqrt S .
\end{align}
The zero-point energies are equal, so energy conservation from the initial ground state reads $E=p\hbar\omega$.

Since $a|0_i\rangle=0$, we have $b|0_i\rangle=-\sqrt S\,|0_i\rangle$. Project this on $\langle m_f|$, use $\langle m_f|b=\sqrt{m+1}\,\langle (m+1)_f|$, and write $c_m=\langle m_f|0_i\rangle$:
\begin{equation}
\sqrt{m+1}\;c_{m+1}=-\sqrt S\;c_m
\quad\Longrightarrow\quad
c_m=\frac{(-\sqrt S)^m}{\sqrt{m!}}\,c_0 .
\label{rec}
\end{equation}
Completeness requires $1=\sum_m|c_m|^2=|c_0|^2e^{S}$, which agrees with the Gaussian integral. Hence
\begin{equation}
F_p=|\langle p_f|0_i\rangle|^2=e^{-S}\frac{S^p}{p!}.
\label{poisson}
\end{equation}
This is a Poisson distribution of mean $S$. The mean vibrational energy after a sudden change of equilibrium is thus $S\hbar\omega$ above the final ground level; capture selects the one value of $p$ that conserves energy.

The law survives when several modes share the frequency. For two modes, distributing $m$ phonons in all ways gives
\begin{equation}
\sum_{k=0}^{m}e^{-S_1-S_2}\frac{S_1^kS_2^{m-k}}{k!\,(m-k)!}
=e^{-(S_1+S_2)}\frac{(S_1+S_2)^m}{m!}
\end{equation}
by the binomial theorem. Adding modes one at a time gives (\ref{poisson}) with $S=\sum_jS_j$.

\section{From an overlap to a rate}

In the Condon approximation the electronic coupling $V$ does not depend on $q$. The matrix element to the $p$-phonon state is then $M=Vc_p$, with $|M|^2=|V|^2F_p$. This does not yet make a rate. Consider one defect at exact resonance and keep the two resonant states, which is justified when $|V|\ll\hbar\omega\sqrt{F_p}$. Their amplitudes, with the common energy removed, obey
\begin{equation}
i\hbar\dot A_i=M^*A_f,\qquad i\hbar\dot A_f=MA_i
\quad\Longrightarrow\quad \ddot A_i=-\frac{|M|^2}{\hbar^2}A_i .
\end{equation}
Starting from $A_i=1$, the captured population is $\sin^2(|M|t/\hbar)$: the electron returns. An isolated defect with one undamped mode therefore has no capture rate.

In a disordered film the trap depths vary. Let $E$ be spread evenly over a window of width $\hbar\omega$ centred on $p\hbar\omega$, with $S$ and $V$ held fixed, and put $\varepsilon=E-p\hbar\omega$. To first order in $V$,
\begin{equation}
|A_f|^2=\frac{|M|^2}{\hbar^2}\left|\int_0^t e^{-i\varepsilon t'/\hbar}dt'\right|^2
=4|M|^2\,\frac{\sin^2(\varepsilon t/2\hbar)}{\varepsilon^2}.
\end{equation}
For $\omega t\gg1$ the central peak is much narrower than the window. Extending the limits to infinity and using $\int\sin^2(\alpha\varepsilon)/\varepsilon^2\,d\varepsilon=\pi\alpha$ with $\alpha=t/2\hbar$,
\begin{equation}
\frac1{\hbar\omega}\int|A_f|^2d\varepsilon
=\frac{4|M|^2}{\hbar\omega}\,\frac{\pi t}{2\hbar}=\Gamma_pt,
\qquad
\Gamma_p=\frac{2\pi}{\hbar}\,\frac{|V|^2}{\hbar\omega}\,e^{-S}\frac{S^p}{p!}.
\label{rate}
\end{equation}
The other phonon lines are at least $\hbar\omega/2$ off resonance. Their first-order population is at most $16|V|^2/(\hbar\omega)^2$ and does not grow with time. Linear growth thus dominates if $\omega t\gg1/F_p$, while first order requires $t\ll\hbar/|M|$. At fixed $V$ and $\omega$, $\Gamma_p$ is proportional to $F_p$; this is the sense in which the capture law holds. At each single trap the electron returns after a time of order $\hbar/|M|$. A carrier state coupled to many traps of spread depth can decay for longer, but with sharp lines only the few traps close to resonance take part, and they can hand the electron back to the band. Lasting capture of a carrier population therefore needs the emitted vibrations to spread or damp.

Both statements were tested by diagonalizing the full Hamiltonian of two electronic states and one oscillator, with 30 oscillator states for each electronic state, $S=1.5$, $p=3$ and $V=2\times10^{-4}\hbar\omega$. At exact resonance the captured population was 1.0000 at $t=\pi\hbar/2|M|$ and $2\times10^{-8}$ at twice that time. Averaged over 400 depths filling the window, the growth between $\omega t=40\pi$ and $120\pi$ gave 0.9997 of the rate in (\ref{rate}).

\section{A pulse in a gallium oxide film}

Normalize the carrier in a volume $\Omega$. Then $|V|^2\propto1/\Omega$, and the capture coefficient $C=\Omega\Gamma_p$ is independent of $\Omega$. We take its value at zero kinetic energy, which requires a neutral trap: near an attractive charge the carrier density at the trap, relative to its average, would diverge in this limit. With $N_t$ nearly empty traps per volume, $\dot n=-CN_tn$ and the lifetime is $\tau=1/(CN_t)$.

The example uses rough values for a Ga$_2$O$_3$ film whose dark Fermi level lies well below the trap, so that the traps start empty (in a conducting n-type film they would be filled): $E=0.80$ eV, $\hbar\omega=40$ meV, $S=10$, $N_t=10^{16}$ cm$^{-3}$ and mobility $\mu=10$ cm$^2$/Vs. The coupling is a round choice, $|V|^2\Omega=(10\ \mathrm{meV})^2\times1\ \mathrm{nm}^3$. Thus $p=0.80/0.040=20$, and the displacement is $\Delta Q=\sqrt{2\hbar S/\omega}=1.45$ amu$^{1/2}$\,\AA. The weight and capture coefficient are
\begin{align}
F_{20}&=e^{-10}\frac{10^{20}}{20!}=1.87\times10^{-3},\\
C&=\frac{2\pi(0.010\ \mathrm{eV})^2(10^{-21}\ \mathrm{cm}^3)}{\hbar\,(0.040\ \mathrm{eV})}F_{20}\nonumber\\
&=(2.39\times10^{-8})(1.87\times10^{-3})\ \mathrm{cm^3/s}
=4.5\times10^{-11}\ \mathrm{cm^3/s}.
\end{align}
The lifetime is $\tau=2.2\ \mu$s. A pulse that creates $n_0=10^{14}$ cm$^{-3}$ electrons gives an initial photoconductivity $e\mu n_0=1.6\times10^{-4}$ S/cm, which decays with this lifetime provided the emitted vibrations spread or damp, as required above.

For comparison, $F_{10}=0.125$. The trap is deep compared with the relaxation energy $S\hbar\omega=0.40$ eV, and capture uses the tail of the distribution. There one more phonon costs a factor
\begin{equation}
\frac{F_{p+1}}{F_p}=\frac S{p+1}=\frac{10}{21}=0.48 .
\end{equation}
At fixed $p$, $d\ln F_p/dS=p/S-1$, so the weight is largest at $S=p$. The two potential curves show why this value is special. They cross where
\begin{equation}
p+\frac{q^2}2=\frac{(q-d)^2}2
\quad\Longrightarrow\quad
q_\times=\frac{S-p}{\sqrt{2S}},
\end{equation}
at a height above the initial minimum
\begin{equation}
E_b=\frac{\hbar\omega q_\times^2}{2}=\hbar\omega\frac{(p-S)^2}{4S}.
\end{equation}
For $S=p$ the crossing is at the initial minimum. Here $E_b=40\times100/40=100$ meV, while the zero-point energy is 20 meV. Classical motion at that energy would not reach the crossing, so zero-temperature capture is nuclear tunnelling.

\section{Relaxing the Condon approximation}

Let the coupling be $V(1+\lambda q)$. From $q|0_i\rangle=a^\dagger|0_i\rangle/\sqrt2$ and $a^\dagger=b^\dagger+\sqrt S$,
\begin{equation}
\langle p_f|q|0_i\rangle=\frac{\sqrt p\,c_{p-1}+\sqrt S\,c_p}{\sqrt2}
=\frac{S-p}{\sqrt{2S}}\,c_p=q_\times c_p ,
\end{equation}
where (\ref{rec}) gave $c_{p-1}=-\sqrt{p/S}\,c_p$. The rate is multiplied by $(1+\lambda q_\times)^2$: for linear coupling, the effective value is the one at the crossing. In the example $q_\times=-10/\sqrt{20}=-2.24$, so $\lambda=+0.10$ gives a factor 0.60 and $\lambda=-0.10$ gives 1.50. The Condon result is recovered when $|\lambda q_\times|\ll1$, a condition that tightens as $p$ moves away from $S$.

\section{Warming the lattice}

At temperature $T$ the initial level $n$ has weight $w_n\propto e^{-n\hbar\omega/k_BT}$, and the mean occupation is $\bar n=1/(e^{\hbar\omega/k_BT}-1)$. The weight for a net gain of $p$ phonons is $F_p(T)=\sum_nw_n|\langle(n+p)_f|n_i\rangle|^2$. Collect these weights in a generating function with $z=e^{i\theta}$:
\begin{equation}
G=\sum_pF_p(T)z^p=\left\langle e^{i\theta b^\dagger b}e^{-i\theta a^\dagger a}\right\rangle .
\end{equation}
The operator $D=e^{\sqrt S(a^\dagger-a)}$ gives $DaD^\dagger=a-\sqrt S=b$, hence $e^{i\theta b^\dagger b}=De^{i\theta a^\dagger a}D^\dagger$. Since $e^{i\theta a^\dagger a}a\,e^{-i\theta a^\dagger a}=z^*a$,
\begin{equation}
G=\left\langle e^{\sqrt S(a^\dagger-a)}\,e^{-\sqrt S(za^\dagger-z^*a)}\right\rangle
=e^{S(z-z^*)/2}\left\langle e^{\beta a^\dagger-\beta^*a}\right\rangle,
\end{equation}
with $\beta=\sqrt S(1-z)$. The prefactor is the exponential of half the commutator of the two exponents; this commutator is a number.

For the remaining average put $X=\beta a^\dagger-\beta^*a$, $f(s)=\langle e^{sX}\rangle$ and $x=\hbar\omega/k_BT$. The thermal density matrix satisfies $\rho a^\dagger=e^{-x}a^\dagger\rho$. Moving $a^\dagger$ round the trace and back through $e^{sX}$, with $[e^{sX},a^\dagger]=-s\beta^*e^{sX}$, gives
\begin{equation}
\langle a^\dagger e^{sX}\rangle=e^{-x}\left(\langle a^\dagger e^{sX}\rangle-s\beta^*f\right)
=-s\beta^*\bar n f .
\end{equation}
Likewise $\rho a=e^{x}a\rho$ and $[e^{sX},a]=-s\beta e^{sX}$ give $\langle ae^{sX}\rangle=s\beta(\bar n+1)f$. Therefore $f'=-s|\beta|^2(2\bar n+1)f$, and $f(1)=e^{-|\beta|^2(\bar n+1/2)}$. With $|\beta|^2=S(2-z-z^*)$,
\begin{equation}
\ln G=S(\bar n+1)(z-1)+S\bar n(z^*-1).
\end{equation}
This generates the difference of two independent Poisson counts, emission with mean $S(\bar n+1)$ and absorption with mean $S\bar n$:
\begin{equation}
F_p(T)=e^{-S(2\bar n+1)}\sum_{k\ge0}\frac{[S(\bar n+1)]^{p+k}}{(p+k)!}\frac{(S\bar n)^k}{k!}.
\end{equation}
For $\bar n\to0$ only $k=0$ remains and (\ref{poisson}) returns. At 300 K, $\bar n=0.270$ and $F_{20}$ rises by a factor 2.6. For a carrier of negligible kinetic energy, $C=1.2\times10^{-10}$ cm$^3$/s and $\tau=0.86\ \mu$s.

The carrier is warm too. Its mean kinetic energy, $\tfrac32k_BT=39$ meV, is close to one quantum. One extra quantum to dispose of multiplies the 300 K weight by 0.57, with the coupling held fixed, and so offsets part of the gain.

\section{What moves the number most}

\textit{Displacement.} At fixed $p=20$, raising $S$ by 10\% multiplies $F_{20}$ by $1.1^{20}e^{-1}=2.5$; lowering it by 10\% gives $0.9^{20}e^{+1}=0.33$.

\textit{Frequency change.} Keep $E$, $\Delta Q$ and the initial frequency, and let the final frequency be $r\omega$. Energy conservation now includes the zero-point terms, $20+\tfrac12=r(m+\tfrac12)$. The choice $m=21$ means $r=0.953$, and $m=19$ means $r=1.051$. Overlaps computed by quadrature, divided by $r$ for the changed level spacing, give rates 0.22 and 3.3 times the equal-frequency one. At zero temperature a mode change of 5\% thus moves the rate more than warming the lattice to 300 K does; in the warm lattice the same change has a weaker effect. The direction fits the crossing picture: a softer final curve lies below the initial one at the old $q_\times$, so the crossing moves outward and the barrier rises.

\textit{Phonon spread.} If phonon energies scatter independently about $\hbar\omega$ with standard deviation $s$, variances add and the $m$-phonon line has width $\sqrt m\,s$. For Gaussian scatter with $s=5$ meV the 20-phonon line has a standard deviation of 22 meV and overlaps its neighbours. Summing the lines at $E$ gives 1.06 times the window average, now for a single trap depth. For much smaller $s$ the lines separate, and the rate at a line centre acquires an extra factor proportional to $1/(\sqrt p\,s)$; the simple proportionality to $F_p$ then needs the average over depths.

\textit{Transport.} If carriers were absorbed on reaching a radius $r_c$, steady diffusion would give $n(r)=n_\infty(1-r_c/r)$ and an inward flux $4\pi Dr_cn_\infty$. With $D=\mu k_BT/e$ and $r_c=0.5$ nm the coefficient is $1.6\times10^{-7}$ cm$^3$/s, over a thousand times the capture coefficient. On this estimate diffusion is not the bottleneck. The low mobility does need an interpretation. For an effective mass of 0.28 electron masses, scattering alone would have to cut the mean free path to 0.3 nm, far below the thermal wavelength of 8 nm, and the extended carrier state used for $C$ would not be justified. The example therefore assumes that the film mobility is limited by barriers between regions in which carriers move more freely. Such a mobility depends on temperature and on the charge held at the barriers, so $e\mu n$ with a fixed $\mu$ is only a rough measure of the photoconductivity. Within such a region a classical estimate of arrival uses the mean thermal speed $\bar v=2.0\times10^7$ cm/s, and $\pi r_c^2\bar v=1.6\times10^{-7}$ cm$^3$/s is again far above $C$.

\textit{Re-emission and filling.} Detailed balance gives an emission rate $CN_ce^{-E/k_BT}$, up to a spin factor of order one. For an effective mass of 0.28 electron masses, the band density of states is $N_c=3.7\times10^{18}$ cm$^{-3}$ and the emission rate is of order $10^{-5}$ s$^{-1}$, negligible during the pulse decay. Counted over all traps, the pulse fills at most 1\%. This is the relevant count only if broadening lets every trap capture: with sharp lines, only the traps within $\hbar/\tau\approx3\times10^{-10}$ eV of resonance could take a band-edge electron, of order $10^{8}$ cm$^{-3}$, far fewer than $n_0$.

Set beside a real Ga$_2$O$_3$ film, the microsecond lifetime is an estimate for one assumed trap, not a prediction for a given device. The mobility is low compared with good crystals, and $C$ is proportional to $|V|^2\Omega$, for which only a round value was chosen. Real films have many phonon branches and a distribution of displacements as well as depths. The equal-frequency assumption is a likely one to break, and in the zero-temperature example a 5\% change already moves the rate by a factor of three to five. Oxide photoconductors can also show slow tails lasting seconds or longer; one capture step into neutral traps does not describe them. Radiative capture, hole capture and anharmonicity are left out and have not been sized.
